# Why Disorder Cancels the dc Spin Hall Current in a Rashba Gas

## A cancellation that does not depend on mobility

Consider a two-dimensional electron gas with rough InAs-well parameters: mass $0.04\,m_e$, density $10^{12}$ cm$^{-2}$, mobility $5\times10^4$ cm²/Vs and Rashba strength $\alpha=10$ meV nm. In a field of 1 V/cm, the clean-gas formula predicts a transverse spin current equivalent to 1.94 nA/µm. When impurity scattering is averaged consistently, one contribution is $0.9868$ of that value and a second is $-0.9868$. At a tenth of the mobility the two are $0.4284$ and $-0.4279$. Each part depends on the disorder, yet the sum vanishes within the accuracy of the calculation. The reason is a balance of spin torque.

## The torque identity

The Hamiltonian of one electron is

$$H=\frac{\hbar^2k^2}{2m}+\alpha(k_y\sigma_x-k_x\sigma_y)+V(\mathbf r)-Fx .$$

Here $V$ is any spin-independent disorder potential, and $F=-eE$ is the force of a field $E$ along $x$. The spin current is $z$ spin carried along $y$, with operator $J=(\hbar/4)\{v_y,\sigma_z\}$. Expectation values of $J$ and of $s_y=\hbar\sigma_y/2$ are summed over electrons and divided by the area.

Since $[k_y,y]=-i$,

$$v_y=\frac{i}{\hbar}[H,y]=\frac{\hbar k_y}{m}+\frac{\alpha}{\hbar}\sigma_x .$$

The second term anticommutes with $\sigma_z$ and drops out of $J$, which leaves

$$J=\frac{\hbar^2k_y}{2m}\sigma_z .$$

In the equation of motion of $s_y$, the kinetic energy, $V$, $Fx$ and the $\sigma_y$ term all commute with $\sigma_y$. With $[\sigma_x,\sigma_y]=2i\sigma_z$,

$$\frac{ds_y}{dt}=\frac{i}{2}\alpha k_y[\sigma_x,\sigma_y]=-\alpha k_y\sigma_z=-\frac{2m\alpha}{\hbar^2}J .$$

The spin current is thus the torque on the in-plane spin, up to a constant. In a steady state $s_y$ is constant, so $J=0$. Locally, the balance also contains the divergence of the flux of $s_y$. This vanishes in a homogeneous bulk, but not necessarily near edges or contacts.

The identity also limits any long-time average. Because $|s_y|\le\hbar n/2$ for density $n$, it can change by at most $\hbar n$ in a time $T$, and therefore

$$|\bar J|\le\frac{\hbar^3n}{2m|\alpha|T}.$$

This is an upper bound, not an estimate of $J$.

## Why the clean gas gives a finite answer

Without disorder the electrons accelerate, $\hbar\dot k_x=F$, and there is no steady state. The bands are $E_s=\hbar^2k^2/2m+s\alpha k$ with $s=\pm1$. Their spins point along $s\mathbf n$, where $\mathbf n=(k_y,-k_x)/k$.

If $\mathbf k$ turns slowly compared with the spin precession, the spin follows $s\mathbf n$:

$$\sigma_y\simeq-\frac{sk_x}{k},\qquad \dot\sigma_y=-\frac{sFk_y^2}{\hbar k^3}.$$

The torque equation, written for one spin, is $\dot\sigma_y=-(2\alpha/\hbar)k_y\sigma_z$. Equating the two gives a small tilt out of the plane,

$$\sigma_z=\frac{sFk_y}{2\alpha k^3}.$$

Where both bands are filled the tilts cancel. What remains is the ring $k_+<k<k_-$, where only $s=-1$ is filled. Solving $E_s=E_F$ for each band gives $k_--k_+=2m\alpha/\hbar^2$. Hence

$$J=-\frac{\hbar^2F}{4m\alpha}\int\frac{d^2k}{4\pi^2}\frac{k_y^2}{k^3}
=-\frac{\hbar^2F}{4m\alpha}\,\frac{k_--k_+}{4\pi}=-\frac{F}{8\pi}.$$

The coupling $\alpha$ cancels: a weaker coupling allows a larger tilt but leaves a narrower ring. By the identity, $s_y$ must meanwhile grow at the rate $m\alpha F/4\pi\hbar^2$.

Direct integration of the precessing spins tests both statements. In units $\hbar=m=k_F=1$, with $\alpha=0.05$ and a force of $2\times10^{-5}$ switched on smoothly over a time 600, the current averaged from 600 to 800 is 1.0001 times $-F/8\pi$. The spin gained is 1.0000 times the predicted value. The momentum shift is then 1% of $k_F$, so this is the early stage of acceleration.

## How scattering removes the current

From here to the end of the section on ac fields, $\hbar=1$. Take short-range impurities, $E_F\tau\gg1$, both bands occupied and a splitting small compared with $E_F$. The averaged Green functions are

$$G^{R,A}=\frac{1}{E_F-H_k\pm i\gamma},\qquad \gamma=\frac{1}{2\tau},$$

where $H_k$ is $H$ without $V$ and $Fx$.

**The response formula.** Describe the force by a momentum shift $P$ with $\dot P=F$. At frequency $\omega$ this means $P=iF/\omega$, and the perturbation is $v_xP$. In the first-order density matrix, the terms with one retarded and one advanced function carry the factor

$$\frac{i}{2\pi}[f(\epsilon+\omega)-f(\epsilon)]\to-\frac{i\omega}{2\pi}\delta(\epsilon-E_F),$$

where $f$ is the Fermi function. Multiplication by $P$ gives $\delta\rho=(F/2\pi)\,G^Rv_xG^A$. Terms with two retarded or two advanced functions are dropped at leading order. This is supported below, where the retained term alone reproduces the clean result.

**Repeated scattering.** An impurity acts on both sides of the density matrix. Summing successive events, and neglecting crossed ones at this order, replaces $v_x=k_x/m-\alpha\sigma_y$ by

$$\Gamma=v_x+WM,\qquad M=\int\frac{d^2k}{4\pi^2}\,G^R\Gamma G^A .$$

$W$ is the impurity density times the squared scattering strength. The scattering rate is $1/2\tau=\pi W\,(m/2\pi)$, where $m/2\pi$ is the density of states per spin, so $W=1/m\tau$.

**The bare part.** First omit $WM$. The term $k_x/m$ gives no $\sigma_z$, so only $-\alpha\sigma_y$ matters. Let $G_\pm$ be the Green functions of the two bands, and write $G=g_0+g_1\mathbf n\cdot\boldsymbol\sigma$ with $g_{0,1}=(G_+\pm G_-)/2$. Since $\mathrm{Tr}\,\sigma_z\sigma_x\sigma_y=2i$,

$$\mathrm{Tr}[\sigma_zG^R\sigma_yG^A]=2in_x(g_1^Rg_0^A-g_0^Rg_1^A)=-2n_x\,\mathrm{Im}(G_+^RG_-^A).$$

With $a=E_F-E_+$, $b=E_F-E_-$ and $a-b=-\Delta$, where $\Delta=2\alpha k$,

$$\mathrm{Im}(G_+^RG_-^A)=-\frac{\gamma\Delta}{(a^2+\gamma^2)(b^2+\gamma^2)} .$$

Insert $n_x=k_y/k$ and the operator $J=k_y\sigma_z/2m$. The angular integral of $k_y^2$ gives $\pi k^2$. Near the Fermi circle $k\,dk=m\,d\xi$, where $\xi$ is the kinetic energy, and the integral of the two Lorentzians is $2\pi\Delta/(\Delta^2+\tau^{-2})$. Therefore

$$J_0=-\frac{F\alpha}{2\pi m}\,\frac{mk_F}{4\pi}\,\frac{2\pi\Delta}{\Delta^2+\tau^{-2}}
=-\frac{F}{8\pi}\frac{\Lambda^2}{1+\Lambda^2},\qquad \Lambda=2\alpha k_F\tau .$$

For $\Lambda\gg1$ this is the clean value. For $\Lambda\ll1$ a spin is scattered before it can precess, and the bare part itself disappears.

**The full vertex.** Try $WM=\alpha\sigma_y$. Then $\Gamma=k_x/m$, which commutes with $G$, and the narrow Lorentzian $G^RG^A$ becomes $2\pi\tau\,\delta(E_F-H_k)$. Project on the bands with $P_s=(1+s\,\mathbf n\cdot\boldsymbol\sigma)/2$ and use $n_y=-\cos\phi$, where $\phi$ is the angle of $\mathbf k$. Averaging over $\phi$ leaves only $\sigma_y$. Both bands have the same Fermi speed $v$, with $k_s=m(v-s\alpha)$, so that

$$M=2\pi\tau\,\sigma_y\sum_s\frac{-s\,k_s^2}{8\pi mv}
=\tau\sigma_y\frac{k_-^2-k_+^2}{4mv}=m\alpha\tau\,\sigma_y .$$

Multiplication by $W=1/m\tau$ returns $\alpha\sigma_y$, so the trial form is a solution. It is the only one with this symmetry. A $\sigma_y$ vertex inserted in the integral comes back multiplied by $\tfrac12$ from terms within a band. Terms between bands add less than $\tfrac12$ because precession dephases them. The total factor is below one, so no free solution can be added.

With $\Gamma=k_x/m$, the integrand for $J$ contains $\mathrm{Tr}[\sigma_zG^RG^A]$. The product $G^RG^A$ is a function of $H_k$ and has no $\sigma_z$ part. The current therefore vanishes for every $\Lambda$ in this leading-order theory.

Numerical momentum integration gives, in units of $-F/8\pi$:

| Mobility (cm²/Vs) | $\Lambda$ | Bare | Vertex |
|---|---:|---:|---:|
| $5\times10^3$ | 0.87 | 0.4284 | −0.4279 |
| $1.5\times10^4$ | 2.60 | 0.8709 | −0.8707 |
| $5\times10^4$ | 8.66 | 0.9868 | −0.9868 |

Density, mass and $\alpha$ are held fixed. The remainder falls from $5\times10^{-4}$ to $5\times10^{-5}$ in proportion to $1/\tau$. It comes mainly from ending the momentum integrals at $8k_F$: at the highest mobility, a cutoff of $16k_F$ lowers it to $1.3\times10^{-5}$. It is not a physical current.

## Where the transient spin goes

The same solution gives the steady in-plane spin:

$$s_y=\frac{F}{2\pi}\,\frac12\mathrm{Tr}(\sigma_yM)=\frac{m\alpha F\tau}{2\pi}.$$

This equals the clean growth rate $m\alpha F/4\pi$ multiplied by $2\tau$. The spin current flows after the field is switched on, builds up this polarization, and stops.

For the example, restoring $\hbar$, the printed precession length $\hbar^2/2m\alpha=95.2$ nm gives $m\alpha/\hbar^2=1/(190.4\text{ nm})$. The drift shift is $|F|\tau/\hbar=6.89\times10^{-4}k_F=1.727\times10^{-4}$ nm$^{-1}$. Thus

$$\frac{|s_y|}{\hbar}=\frac{1.727\times10^{-4}}{2\pi\times190.4}\ \text{nm}^{-2}\simeq1.44\times10^7\ \text{cm}^{-2}.$$

The spin polarization is $2|s_y|/\hbar n=2.9\times10^{-5}$. The full numerical vertex gives 0.998 times the formula.

## What an ac field recovers

At frequency $\omega$ the identity reads $-i\omega s_y=-2m\alpha J$, so a current is allowed. Evaluate $G^R$ and $G^A$ at $E_F\pm\omega/2$. Within one band the difference of their denominators is $\omega+i/\tau$, and hence

$$G^RG^A=\frac{G^A-G^R}{\omega+i/\tau}\to\frac{2\pi\tau}{1-i\omega\tau}\,\delta(E_F-E_s).$$

For $\Lambda\gg1$ and $\omega\ll2\alpha k_F$, keep only these terms in $M$ and set $WM=\lambda\sigma_y$. The vertex is $\Gamma=k_x/m+(\lambda-\alpha)\sigma_y$. Its first part returns $\alpha$ and its second returns half of $\lambda-\alpha$, both divided by $1-i\omega\tau$:

$$\lambda=\frac{\alpha+\frac12(\lambda-\alpha)}{1-i\omega\tau}
\quad\Rightarrow\quad \lambda=\frac{\alpha}{1-2i\omega\tau}.$$

The current comes from the $\sigma_y$ part of $\Gamma$, so it is the bare value times $1-\lambda/\alpha$:

$$J(\omega)=-\frac{F}{8\pi}\,\frac{-2i\omega\tau}{1-2i\omega\tau}.$$

For a force switched on at $t=0$ this gives $J(t)=-(F/8\pi)e^{-t/2\tau}$, once the initial precession between the bands is ignored. The decay time here is 2.3 ps. The precession adds an oscillation that starts as large as this smooth part and decays with a time constant of about $4\tau/3$, or 1.5 ps. The smooth part decays almost as fast, so the oscillation is still about 40% of it after 4 ps. The formula therefore gives the trend about which the current oscillates, not its value at each instant.

At 1 GHz the current is 1.4% of the clean value. At 70 GHz, where $\omega\tau=0.5$, the formula gives 0.707 and the full vertex calculation 0.708. At 280 GHz they give 0.97 and 1.02. Most of this gap comes from precession between the bands. Keeping $\omega$ in the bare part replaces $1/\tau$ by $1/\tau-i\omega$, which raises its magnitude to 1.04 at $\omega\tau=2$.

## When the cancellation survives and when it fails

**Linear Dresselhaus coupling.** Add $\beta(k_x\sigma_x-k_y\sigma_y)$. The two in-plane torques are now

$$\dot s_y=-(\alpha k_y+\beta k_x)\sigma_z,\qquad \dot s_x=-(\alpha k_x+\beta k_y)\sigma_z .$$

In a steady state both averages vanish. Eliminating $\langle k_x\sigma_z\rangle$ gives $(\alpha^2-\beta^2)\langle k_y\sigma_z\rangle=0$, so $J=0$ unless $\alpha=\pm\beta$, where this argument says nothing. For $\beta=0.4\alpha$ the bare part is 0.979 and the total is $7\times10^{-5}$ in the same units.

**A different winding.** Keep the short-range impurities, and suppose the spin-orbit term is $bk^3(\sigma_x\sin3\phi-\sigma_y\cos3\phi)$, with $bk_F^2=\alpha$ so that the splitting is unchanged. The torque now involves cubic functions of $\mathbf k$ and no longer constrains $J$. The interband velocity comes from turning the spin direction with $\phi$, and is three times larger. The vertex part vanishes: $v_x$ varies under rotation as a vector, while the in-plane spin turns three times as fast, so the angular average of their product is zero. Hence

$$J\simeq-\frac{3F}{8\pi}\frac{\Lambda^2}{1+\Lambda^2}.$$

For $\Lambda=8.66$ this is 2.96 units. The numerical result is 2.98, with or without the vertex part; the dropped terms with two retarded or two advanced functions lower it by about 0.01 for this coupling, so the last digit is not significant. Smoother disorder, which favours small scattering angles, brings the vertex part back. It can then reduce the current strongly or even reverse its sign, so the value $3F/8\pi$ belongs to short-range scattering only.

**Zeeman coupling.** A term $B\sigma_x$ adds $-B\sigma_z$ to the torque. In a steady state, with $\hbar$ restored, $J=-(\hbar^2B/2m\alpha)\langle\sigma_z\rangle$, where the average is per area. This is non-zero if the gas has an out-of-plane polarization, which the field alone does not guarantee. For $B=1$ meV and short-range scatterers, the leading-order theory gives only about 0.05% of the clean value with parabolic bands, but roughly 14% with the non-parabolic bands and energy-dependent $\alpha$ considered below, and about 6% if $\alpha$ is held constant. These values include the spin-dependent part of the impurity self-energy that the field induces; without it the 14% drops to 8%.

## Size of the corrections in an InAs well

The parameters are meant for a 15 nm InAs well between AlSb barriers at 4 K. They are rough typical values, and the mass is on the high side. Real wells depart from the model in several ways, sized here in units of the clean value:

- **Impurity spin-orbit coupling: of order 1–2%.** Scattering then relaxes spin at a rate $1/\tau_s$. If only this relaxation is counted, the torque balance gives $|J|=2\tau/\tau_s$. With a scattering amplitude $1+i\lambda_0(\mathbf k\times\mathbf k')_z\sigma_z$, the angular average gives $\tau/\tau_s=(\lambda_0k_F^2)^2$. Taking $\lambda_0=1$ nm², a rough value, yields $2(0.063)^2=0.008$. The scattering also depends on the size of the momentum, which differs between the two bands, and this roughly doubles the estimate to 0.016. The ordinary velocity also gives a term linear in $\lambda_0$, of about 0.12. For weak short-range scattering it cancels almost completely once the spin current includes the extra velocity due to the impurity spin-orbit coupling. Skew scattering and the second-order effects of that extra velocity are left out, so the true correction may differ considerably.
- **Linear plus cubic Dresselhaus coupling: about 0.1–0.3%**, depending on the crystal direction of the field, for a rough coefficient of 0.03 eV nm³. With the field along [100] it is 0.2%.
- **Non-parabolic bands without a magnetic field: below about 0.1%.** With an energy-dependent $\alpha$ the retained term gives 0.06%, but the dropped terms with two retarded or two advanced functions amount to about 0.05% with the opposite sign, so only the bound is meaningful. The size and even the sign also depend on how the bands and $\alpha$ are modelled.

Spatial variation of $\alpha$ also breaks the identity and was not sized. Other conditions are well met. The ratio $k_BT/E_F$ is 0.006. In a hard-wall estimate with parabolic bands, the second subband lies 125 meV above the first, while $E_F$ is 60 meV. If cooling takes 1 ns, an assumed value, an electron gains 0.05 meV, against $k_BT=0.34$ meV.

## Consequences for design and analysis

For a well that meets these conditions, the clean value $F/8\pi$ should not be used as a dc source term in the bulk. For the example it would be 1.94 nA/µm beside a charge current of 801 nA/µm, and the model leaves none of it in the steady state.

A dc signal from such a sample points to a broken condition, for example edges or contacts, a magnetic field, impurity spin-orbit coupling, non-uniform $\alpha$ or another form of band splitting. The mean free path is 825 nm, so a channel of comparable width has no region that can safely be treated as homogeneous bulk.

If a bulk spin current is wanted, the model offers two routes: drive at frequencies from about $1/(4\pi\tau)$, here 70 GHz, up to the precession frequency $\alpha k_F/\pi\hbar$, here 1.2 THz, where the current peaks resonantly at several times the clean value, returning to the clean value near 1.7 THz and falling off beyond; or choose carriers whose spin-orbit term winds differently, where the size and even the sign of the current depend on the range of the disorder. If a dc spin response is enough, the in-plane polarization $s_y$ is the quantity to use, and it grows in proportion to $\alpha\tau E$, where $\tau$ must be read as the transport time if the disorder is smooth, a rule that holds to within a few percent for correlation lengths up to about $10/k_F$.

In a transport calculation the identity is a direct check. For uniform linear Rashba coupling, parabolic bands, scalar disorder and no magnetic field, a non-zero bulk dc result is a warning: the scattering or response terms may be incomplete, the momentum range too short, or the state not steady. Refining the mesh alone does not test the momentum range. The numerical output follows.

## Values computed for the example and the checks

```
INPUTS (rough InAs/AlSb well values)
mass 0.04 m_e; density 1.0e+12 cm^-2
mobility 5.0e+04 cm2/Vs; alpha 10.0 meV nm
width 15.0 nm; T 4.0 K; field 1.0 V/cm
gap 0.4 eV; split-off 0.4 eV
Dresselhaus 0.03 eV nm^3; impurity SO 1.0 nm^2
DERIVED
k_F 0.2507 1/nm; E_F 59.79 meV
tau 1.137 ps; hbar/2tau 0.289 meV
spin splitting 5.013 meV; Lambda 8.661
E_F tau/hbar 103.3
CLEAN GAS, TIME INTEGRATION
J/(-F/8pi) 1.0001; spin growth/formula 1.0000
DC SPIN CURRENT in units of -F/8pi
mobility cm2/Vs, Lambda, bare, vertex, total
5.0e+03  0.866  0.4284  -0.4279  5.1e-04
1.5e+04  2.598  0.8709  -0.8707  1.7e-04
5.0e+04  8.661  0.9868  -0.9868  5.1e-05
mesh refinement shift 4.0e-11
Rashba + 0.4 linear Dresselhaus: bare 0.9786
  total 6.9e-05
triple winding: bare 2.9764, total 2.9764
AC: omega tau, f in GHz, |J| ladder, |J| formula
0.05  7.00  0.0995  0.0995
0.50  69.98  0.7083  0.7071
2.00  279.92  1.0205  0.9701
|J| formula at 1 GHz 0.0143 (low frequency)
switch-on decay time 2 tau 2.274 ps
EXAMPLE AT THE GIVEN FIELD
clean spin current x 2e/hbar 1.937 nA/um
charge current 0.8011 A/m
steady |s_y|/hbar 1.443e+07 cm^-2
spin polarization 2.89e-05
s_y ladder/formula 0.9984
NEGLECTED EFFECTS (J in units of -F/8pi)
full Dresselhaus: J -1.99e-03
  mesh shift 5.4e-12
non-parabolic, alpha(E): J -5.53e-04
impurity SO, rough size: |J| 7.90e-03
kT/E_F 0.0058; kT 0.345 meV
heat gained in 1 ns 0.050 meV
drift shift/k_F 6.89e-04
spin-band mixing eE/(k_F splitting) 8.0e-05
second subband above first 125.3 meV
mean free path 825 nm
spin precession length 95.2 nm
```
